# Detailed balance and transfer coefficients in Marcus–Hush–Chidsey electrode kinetics, part 2

A molecule near a metal electrode, called O when its orbital is empty and R when it is filled, gains an electron at rate $k_{\rm red}$ and loses it at rate $k_{\rm ox}$. Units: $\hbar=1$, energies in Ry, lengths in bohr, rates in Ry$/\hbar$. Metal levels $\varepsilon$, measured from the Fermi level, are filled with probability $f(\varepsilon)=1/(e^{\beta\varepsilon}+1)$, $\beta=1/kT$. With coupling $V$ and level density $\rho$, $\Gamma(\varepsilon)=2\pi|V(\varepsilon)|^2\rho(\varepsilon)$, constant in a flat band.

At electrode potential $E$ the overpotential is the energy $\eta=e(E-E^0)$, with $e>0$, and $x=\beta\eta$. The transfer coefficients are $\alpha_c=-d\ln k_{\rm red}/dx$ and $\alpha_a=d\ln k_{\rm ox}/dx$.

Nuclei at $q$ have energies $U_O$ and $U_R$, and $\Delta(q)=U_R(q)-U_O(q)-\mu$, with $\mu$ the electrochemical potential of the metal electrons. Boltzmann averages over the initial state (written $\langle\cdot\rangle_O$ for O) give

$$k_{\rm red}=\frac1{Z_O}\int dq\,e^{-\beta U_O}\,\Gamma(\Delta)f(\Delta),\qquad k_{\rm ox}=\frac1{Z_R}\int dq\,e^{-\beta(U_R-\mu)}\,\Gamma(\Delta)[1-f(\Delta)],\tag{2}$$

with $Z_O=\int dq\,e^{-\beta U_O}$ and $Z_R=\int dq\,e^{-\beta(U_R-\mu)}$. Equal harmonic wells with reorganization energy $\lambda$ make $\Delta$ linear in $q$, and

$$k_{\rm red}=\int d\varepsilon\,\Gamma(\varepsilon)f(\varepsilon)\,G(\lambda+\eta-\varepsilon),\qquad k_{\rm ox}=\int d\varepsilon\,\Gamma(\varepsilon)[1-f(\varepsilon)]\,G(\lambda-\eta+\varepsilon),\tag{5}$$

$$G(z)=\frac{1}{\sqrt{4\pi\lambda kT}}\;e^{-z^2/4\lambda kT}$$

For constant $\Gamma$ these are the Marcus–Hush–Chidsey (MHC) rates. Each level contributes a Marcus rate with reaction free energy $\Delta G=\eta-\varepsilon$ for reduction. The Gaussian integral used was

$$\int_{-\infty}^{\infty}ds\,e^{-as^2+ibs}=\sqrt{\pi/a}\;e^{-b^2/4a}\qquad(a>0),\tag{4}$$

With $u=\beta\varepsilon$ and $\Lambda=\beta\lambda$, the reduction and oxidation integrands of (5) have the ratio $e^{-u}e^{-(x-u)}=e^{-x}$, from the Fermi factors and the Gaussians respectively. For any surfaces, if electrons and nuclei share one temperature,

$$\frac{k_{\rm red}}{k_{\rm ox}}=e^{-\beta\eta}.\tag{6}$$

In the opening model the nuclei do not respond ($\lambda\to0$): $k_{\rm red}=\Gamma f(\eta)$ and $\alpha_c=\tfrac12+x/4+O(x^3)$.

A program checks the results, averaging (2) over two modes. Its example has a flat band, $\lambda=0.0600$ Ry and $T=300$ K.

If the electrons are at another temperature, with inverse $\beta'$, the Fermi ratio becomes $e^{-\beta'\varepsilon}$ and the ratio of integrands becomes $e^{-x}e^{(\beta-\beta')\varepsilon}$. Then $k_{\rm red}/k_{\rm ox}=e^{-x}\langle e^{(\beta-\beta')\varepsilon}\rangle_{\rm ox}$, the average being taken over the oxidation integrand, and (6) fails wherever this average differs from one. (At $x=0$ in a flat band it equals one, because $\varepsilon\to-\varepsilon$ turns one rate of (5) into the other for any $\beta'$.) With the electrons at $1.2\,T$ and $x=2$, for the parameters of the example below, the program finds $\ln(k_{\rm red}/k_{\rm ox})=-1.94521$ in place of $-2$ and asserts the discrepancy.

Three consequences of (6) hold as generally as (6) does. For molecules bound at the surface, $\dot p_R=k_{\rm red}p_O-k_{\rm ox}p_R$ vanishes when $p_R/p_O=e^{-x}$, that is when $E=E^0+(kT/e)\ln(p_O/p_R)$, the Nernst equation. Differentiating $\ln k_{\rm ox}-\ln k_{\rm red}=x$ gives

$$\alpha_a+\alpha_c=1\tag{7}$$

at every overpotential. Finally, at $x=0$ both rates equal the standard rate $k_0$, and to first order $k_{\rm ox}-k_{\rm red}=k_0[(1+\alpha_ax)-(1-\alpha_cx)]=k_0x$. The net current at equal populations is linear in $\eta$ with a slope that measures $k_0$ and contains no information on how the sum (7) is divided. The transfer coefficient at low overpotential is a property of the separate rates, and detailed balance does not fix it. The program asserts (6) and (7) on the two-mode averages, and the unit slope of $(k_{\rm ox}-k_{\rm red})/k_0$, for both the flat and the sloped band.

For a flat band the transfer coefficient has a direct meaning. A change of $\eta$ shifts $\Delta(q)$ by the same amount at every $q$ and leaves the O distribution alone, so $k_{\rm red}=\Gamma\langle f(\Delta)\rangle_O$ has the derivative $\Gamma\langle f'(\Delta)\rangle_O$. Differentiating the Fermi function gives $df/du=-e^u/(e^u+1)^2=-f(1-f)$, and

$$\alpha_c=\frac{\langle f(1-f)\rangle_O}{\langle f\rangle_O}=\langle1-f\rangle_{\rm red},\tag{8}$$

where $\langle\cdot\rangle_{\rm red}$ is the average over the normalized reduction integrand, the distribution of the metal levels from which electrons actually leave. This holds for any surfaces. Since $0<1-f<1$, it follows that $0<\alpha_c<1$ at all overpotentials: the reduction rate rises steadily as $\eta$ is lowered. As $\eta\to-\infty$ the gap moves below the Fermi level for every $q$, so $f\to1$, $k_{\rm red}\to\Gamma$ from below, and $\alpha_c\to0$ because the numerator of (8) vanishes while the denominator tends to one. This differs from transfer with a single donor level at the Fermi energy, for which $k\propto\exp[-(\Lambda+x)^2/4\Lambda]$ and $\alpha_c=\tfrac12+x/2\Lambda$. That coefficient turns negative for $\eta<-\lambda$, the Marcus inverted region. In a flat band each level separately has an inverted region, but when the level at $\varepsilon=0$ enters it there are filled levels near $\varepsilon=\eta+\lambda<0$ for which $\Delta G=-\lambda$ and the transfer has no barrier. The statement is limited to a band that is flat over the range covered by the Gaussian: if the band ends, $\Gamma(\varepsilon)$ vanishes below the edge and (5) falls again as $\eta+\lambda$ approaches and passes it. The MHC rate at $\eta=-\lambda$ has a simple exact value. At $\eta=-\lambda$ the Gaussian $G(-\varepsilon)$ is even, and $f(\varepsilon)+f(-\varepsilon)=1$, so $\int fG=\tfrac12\int[f(\varepsilon)+f(-\varepsilon)]G=\tfrac12$ and $k_{\rm red}=\Gamma/2$ for any $\lambda$ and $T$. The program asserts (8) against finite differences, the value $\Gamma/2$, the bounds on the slope of $\ln k_{\rm red}$ over 41 points from $\eta=-2\lambda$ to $2\lambda$, the approach to the plateau, and the inversion of the single-level rate on the same grid.

The value at $\eta=0$ comes from a symmetric way of writing (5). In the variable $u$, $G\,d\varepsilon=(4\pi\Lambda)^{-1/2}e^{-(\beta z)^2/4\Lambda}du$, because $d\varepsilon=kT\,du$ and $kT/\sqrt{4\pi\lambda kT}=1/\sqrt{4\pi\Lambda}$. Multiplying numerator and denominator of $f$ by $e^{-u/2}$ gives $f=e^{-u/2}/[2\cosh(u/2)]$, and expanding the square gives

$$-\frac{(\Lambda+x-u)^2}{4\Lambda}=-\frac\Lambda4-\frac{x-u}{2}-\frac{(x-u)^2}{4\Lambda}.$$

The factor $e^{+u/2}$ from the Gaussian cancels the $e^{-u/2}$ from the Fermi function. For oxidation, $1-f=e^{u/2}/[2\cosh(u/2)]$ and the cross term has the opposite sign, so the cancellation repeats. For constant $\Gamma$,

$$k_{\rm red}=\Gamma\,\frac{e^{-\Lambda/4}}{\sqrt{4\pi\Lambda}}\,e^{-x/2}J(x),\qquad k_{\rm ox}=\Gamma\,\frac{e^{-\Lambda/4}}{\sqrt{4\pi\Lambda}}\,e^{+x/2}J(x),\tag{9}$$

$$J(x)=\int_{-\infty}^\infty du\,\frac{e^{-(x-u)^2/4\Lambda}}{2\cosh(u/2)} .$$

The two rates share $J$, which is (6) once more. Replacing $u$ by $-u$ in $J(-x)$ turns $(-x-u)^2$ into $(x-u)^2$ and leaves the hyperbolic cosine unchanged, so $J$ is even. Hence $k_{\rm ox}(\eta)=k_{\rm red}(-\eta)$, and

$$\alpha_c(x)=\frac12-\frac{J'(x)}{J(x)} .\tag{10}$$

The derivative of an even function is odd, so $\alpha_c-\tfrac12$ is odd in $x$, and

$$\alpha_c(0)=\alpha_a(0)=\tfrac12$$

exactly, for every $\lambda$ and $T$, within the MHC model. Oddness also gives $\alpha_c(x)+\alpha_c(-x)=1$, so that $\alpha_c\to1$ at large positive $\eta$. The same value follows from (8): at $x=0$ the reacting levels are distributed as $e^{-u^2/4\Lambda}/\cosh(u/2)$, evenly about the Fermi level, and $1-f=\tfrac12+\tfrac12\tanh(u/2)$ has an odd second term. Filled levels are plentiful below the Fermi level and barriers are lower above it, and the two exponentials $e^{\mp u/2}$ cancel at every $\eta$; at $\eta=0$ the Gaussian that remains is centred on the Fermi level, so neither side is favoured. This derivation of the evenness used a constant (or at least even) $\Gamma$ and a gap linear in $q$, neither of which entered the proof of (6). The linear gap is sufficient but not necessary: for a constant or even $\Gamma(\varepsilon)$ and any wells that are mirror images, $U_R(q)-\mu=\eta+U_O(d-q)$, the substitution $q\to d-q$ in (2) turns $k_{\rm ox}(\eta)$ into $k_{\rm red}(-\eta)$, and with (7) this again gives $\alpha_c(0)=\tfrac12$.

The slope of $\alpha_c$ is reached by letting the derivative act on the Gaussian in (5), where $\eta$ appears explicitly and $\Gamma(\varepsilon)f(\varepsilon)$ does not depend on it. Since $-\partial_x[-(\Lambda+x-u)^2/4\Lambda]=(\Lambda+x-u)/2\Lambda$,

$$\alpha_c=\frac12+\frac{x-\langle u\rangle_{\rm red}}{2\Lambda}=\frac12+\frac{\eta-\langle\varepsilon\rangle_{\rm red}}{2\lambda},\tag{11}$$

for any $\Gamma(\varepsilon)$ that moves rigidly with the Fermi level. It is the single-level coefficient $\tfrac12+\Delta G/2\lambda$ averaged over the reacting levels. For a flat band (8) and (11) agree by an integration by parts: the integral of $\partial_u[f\,e^{-(\Lambda+x-u)^2/4\Lambda}]$ vanishes, and dividing its two terms by the normalization gives $-\langle1-f\rangle+\langle\Lambda+x-u\rangle/2\Lambda=0$. To differentiate $\langle u\rangle$, note that the weight depends on $x$ and $u$ jointly only through $e^{xu/2\Lambda}$; the remaining factors are a function $h(u)$ and a function of $x$ that cancels in the normalization. With $M_n=\int h\,u^ne^{xu/2\Lambda}du$ one has $dM_n/dx=M_{n+1}/2\Lambda$, so

$$\frac{d\langle u\rangle}{dx}=\frac{d}{dx}\frac{M_1}{M_0}=\frac1{2\Lambda}\left(\frac{M_2}{M_0}-\frac{M_1^2}{M_0^2}\right)=\frac{\langle u^2\rangle-\langle u\rangle^2}{2\Lambda}.$$

At $x=0$ in the flat band $\langle u\rangle=0$, and

$$\alpha_c=\tfrac12+cx+O(x^3),\qquad c=\frac1{2\Lambda}\left[1-\frac{\langle u^2\rangle_0}{2\Lambda}\right],\tag{12}$$

where $\langle u^2\rangle_0$ is taken with the weight $e^{-u^2/4\Lambda}/\cosh(u/2)$ and the absence of an $x^2$ term is the oddness found above. The first term is the single-level slope. The second lowers it because the reacting levels move in the direction of $\eta$, so the driving force $\eta-\langle\varepsilon\rangle$ changes more slowly than $\eta$ itself.

A Fourier representation turns $c$ into a single positive average and supplies its limits. Let $I(t)=\int du\,e^{itu}/[2\cosh(u/2)]$ for real $t$, and integrate the same function around the rectangle with corners $\pm R$ and $\pm R+2\pi i$. The vertical sides vanish as $R\to\infty$ because the integrand there is of order $e^{-R/2}$. On the upper side $\cosh[(u+2\pi i)/2]=-\cosh(u/2)$ and $e^{it(u+2\pi i)}=e^{-2\pi t}e^{itu}$; this side is run from right to left, so the two minus signs cancel and it contributes $+e^{-2\pi t}I$. The only pole inside is $u=i\pi$, where the derivative of the denominator is $\sinh(i\pi/2)=i$ and the residue is $e^{-\pi t}/i$. The residue theorem gives $I(1+e^{-2\pi t})=2\pi e^{-\pi t}$, that is

$$\int_{-\infty}^\infty du\,\frac{e^{itu}}{2\cosh(u/2)}=\frac{\pi}{\cosh\pi t},\qquad\frac1{2\cosh(u/2)}=\frac12\int_{-\infty}^\infty dt\,\frac{e^{-itu}}{\cosh\pi t},\tag{13}$$

the second form being the Fourier inverse, with $\pi/2\pi=\tfrac12$. Inserting it in $J$, exchanging the absolutely convergent integrals and setting $u=x+s$, one needs $\int ds\,e^{-its}e^{-s^2/4\Lambda}=\sqrt{4\pi\Lambda}\,e^{-\Lambda t^2}$, which is (4) with $a=1/4\Lambda$. The factor $e^{-itx}$ remains, and its sine part integrates to zero against an even function:

$$J(x)=\frac{\sqrt{4\pi\Lambda}}2\int dt\,\frac{e^{-\Lambda t^2}\cos xt}{\cosh\pi t},\qquad\frac{k_{\rm red}}{\Gamma}=\frac12e^{-\Lambda/4-x/2}\int dt\,\frac{e^{-\Lambda t^2}\cos xt}{\cosh\pi t}.\tag{14}$$

At $\Lambda=0$ the second form of (13) reduces this to $e^{-x/2}/[2\cosh(x/2)]=f(\eta)$, the opening result. Let $\langle\cdot\rangle_t$ be the average with the weight $e^{-\Lambda t^2}/\cosh\pi t$. Then $J(x)/J(0)=\langle\cos xt\rangle_t=1-\tfrac12x^2\langle t^2\rangle_t+\tfrac1{24}x^4\langle t^4\rangle_t-\dots$, and $\ln(1+s)=s-s^2/2+\dots$ gives

$$\ln\frac{J(x)}{J(0)}=-\frac{x^2}2\langle t^2\rangle_t+\frac{x^4}{24}\kappa_4+O(x^6),\qquad\kappa_4=\langle t^4\rangle_t-3\langle t^2\rangle_t^2,$$

the second term of $\kappa_4$ coming from $-\tfrac12\cdot\tfrac14x^4\langle t^2\rangle_t^2=-\tfrac3{24}x^4\langle t^2\rangle_t^2$. By (10), $\alpha_c=\tfrac12+\langle t^2\rangle_tx-\kappa_4x^3/6+\dots$, so

$$c=\langle t^2\rangle_t>0,\qquad\ln\frac{k_{\rm red}}{k_0}=-\frac x2-\frac{cx^2}{2}+O(x^4).\tag{15}$$

The Butler–Volmer law with $\alpha=\tfrac12$ is the first term. It holds for the separate rates to a relative accuracy $cx^2/2$, and at that order it overestimates both of them. In the net rate, $k_{\rm ox}-k_{\rm red}=2k_0\sinh(x/2)J(x)/J(0)=k_0[x+(\tfrac1{24}-\tfrac c2)x^3+\dots]$, so $c$ first shows at third order. The program asserts (13) by quadrature, (14) against the direct integral (5), $\alpha_c(0)=\tfrac12$ to $10^{-9}$ by finite differences for six values of $\Lambda$ between $0.01$ and $200$, the agreement of (12), (15) and the second difference of $\ln k_{\rm red}$ for the same six values, and the cubic order of the remainder (doubling $x$ from 1 to 2 multiplies it by 8 within 0.3).

Two upper bounds on $c$ follow from Chebyshev's covariance inequality. Let $p(t)$ be a probability density, let $a=t^2$, and let $b$ be a positive function that strictly decreases as $t^2$ grows. For any two points the product $[a(t)-a(t')][b(t)-b(t')]$ is negative or zero, and it is negative whenever $t^2\ne t'^2$. Integrating it against $p(t)p(t')$ and multiplying out the four terms gives $2\langle ab\rangle_p-2\langle a\rangle_p\langle b\rangle_p<0$, so $\langle t^2b\rangle_p/\langle b\rangle_p<\langle t^2\rangle_p$. The left side is $c$ if $pb$ is proportional to the weight. Taking $p\propto e^{-\Lambda t^2}$ and $b=1/\cosh\pi t$ gives $c<1/2\Lambda$, the variance of the Gaussian. Taking $p=1/\cosh\pi t$ and $b=e^{-\Lambda t^2}$ gives $c<m_2$, where the moments $m_n=\int t^n\,dt/\cosh\pi t$ are read from (13): $\int\cos(tu)\,dt/\cosh\pi t=1/\cosh(u/2)=1-u^2/8+5u^4/384-\dots$, and comparison with $m_0-m_2u^2/2+m_4u^4/24$ gives $m_0=1$, $m_2=\tfrac14$, $m_4=\tfrac5{16}$. Therefore

$$0<c<\min\left(\frac14,\ \frac1{2\Lambda}\right).\tag{16}$$

The first bound is the slope of the opening model and the second that of the single-level Marcus rate; the MHC slope lies below both and approaches each only in a limit. For small $\Lambda$, expanding $e^{-\Lambda t^2}\simeq1-\Lambda t^2$ in numerator and denominator gives $c=(m_2-\Lambda m_4)/(1-\Lambda m_2)\simeq m_2-\Lambda(m_4-m_2^2)=\tfrac14-\tfrac\Lambda4$, which is $0.2475$ at $\Lambda=0.01$, where the computed value is $0.24754$. The other computed values are $c=0.13934$ at $\Lambda=1$ (lower of the two bounds $0.25$), $0.04277$ at $\Lambda=8$ (bound $0.0625$) and $0.00244$ at $\Lambda=200$ (bound $0.0025$). The program asserts (16) at its six values of $\Lambda$.

For large $\Lambda$ the Gaussian confines $t$ to a small interval and $1/\cosh\pi t$ can be expanded. Write $1/\cosh z=\sum_na_nz^{2n}$. Requiring the product with $\cosh z=\sum_nz^{2n}/(2n)!$ to equal one gives $a_0=1$ and, order by order,

$$a_1=-\tfrac12,\qquad a_2=-\left(\tfrac{a_1}{2}+\tfrac1{24}\right)=\tfrac5{24},\qquad a_3=-\left(\tfrac{a_2}2+\tfrac{a_1}{24}+\tfrac1{720}\right)=-\tfrac{61}{720},$$

$$a_4=-\left(\tfrac{a_3}{2}+\tfrac{a_2}{24}+\tfrac{a_1}{720}+\tfrac1{40320}\right)=\frac{1708-350+28-1}{40320}=\frac{1385}{40320}.$$

Differentiating $\int e^{-\Lambda t^2}dt=\sqrt{\pi/\Lambda}$ $n$ times with respect to $-\Lambda$ gives the Gaussian moments $\langle t^{2n}\rangle_g=(2n-1)!!/(2\Lambda)^n$. With $z=\pi t$ and $y=\pi^2/\Lambda$, one has $\langle z^{2n}\rangle_g=(2n-1)!!\,(y/2)^n$ and $2\Lambda\langle t^2z^{2n}\rangle_g=(2n+1)!!\,(y/2)^n$. Define $Z=\langle1/\cosh\pi t\rangle_g\sim\sum Z_ny^n$ and $N=2\Lambda\langle t^2/\cosh\pi t\rangle_g\sim\sum N_ny^n$, where the series are asymptotic for small $y$ and do not converge, so that $Z_n=a_n(2n-1)!!/2^n$ and $N_n=(2n+1)Z_n$.

In the flat-band MHC model $\alpha_c(0)=\tfrac12$ exactly, and its slope $c$ is positive and lies below both $\tfrac14$ and $1/2\Lambda$. It remains to write out the series for $Z$ and $N$, to obtain from them $k_0$ and $c$ at large $\Lambda$, and to work through a numerical example and cases in which the symmetry is broken.
